# Finding the tension of a graphene drum from its frequency: a numerical check

```python
"""Tension of a circular graphene drum from its fundamental frequency.

Result under test: T = s * (2*pi*f*R/j)**2
T: tension (N/m), s: areal mass density (kg/m^2), f: frequency (Hz),
R: drum radius (m), j: first positive zero of the Bessel function J0.
The program also sizes bending, stretching, added mass, gate bias and ripples.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive, jn_zeros, jv

# Inputs; elastic, contaminant and device values are rough typical values.
radius = 1e-6
frequency = 50e6
lattice = 0.246e-9
carbon_mass_u = 12.011
young = 340.0
poisson = 0.17
rigidity_ev = 1.5
breaking_tension = 40.0
temperature = 300.0
film_thickness = 1e-9
film_density = 1200.0
gate_voltage = 1.0
gate_gap = 300e-9
gas_mass_u = 29.0
vacuum_torr = 1e-3

rigidity = rigidity_ev * const.e
thermal_energy = const.k * temperature
carbon_mass = carbon_mass_u * const.atomic_mass
density = 4 * carbon_mass / (np.sqrt(3) * lattice**2)
j = jn_zeros(0, 1)[0]
omega = 2 * np.pi * frequency
speed = omega * radius / j
tension = density * speed**2

# Areal density from a direct count of honeycomb atoms in a disc.
disc = 40e-9
p, q = np.meshgrid(np.arange(-270, 271), np.arange(-270, 271))
x = lattice * (p + q / 2)
y = lattice * np.sqrt(3) / 2 * q
count = 0
for dx, dy in ((0, 0), (lattice / 2, lattice / (2 * np.sqrt(3)))):
    count += np.count_nonzero((x + dx)**2 + (y + dy)**2 < disc**2)
counted_density = count * carbon_mass / (np.pi * disc**2)
assert abs(counted_density / density - 1) < 2e-3


def radial_frequency(m, cells=1000):
    """Lowest frequency for angular number m, by finite volumes."""
    h = 1 / cells
    r = (np.arange(cells) + 0.5) * h
    face = np.arange(cells + 1) * h
    outer = face[1:].copy()
    outer[-1] *= 2  # the fixed edge is half a cell from the last centre
    diagonal = (face[:-1] + outer) / (h**2 * r) + m**2 / r**2
    off = -face[1:-1] / (h**2 * np.sqrt(r[:-1] * r[1:]))
    value = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                             select='i', select_range=(0, 0))[0]
    return np.sqrt(value * tension / density) / (2 * np.pi * radius)


mode_freq = [radial_frequency(m) for m in range(4)]
assert abs(mode_freq[0] / frequency - 1) < 1e-4
assert np.all(np.diff(mode_freq) > 0)
assert abs(mode_freq[1] / mode_freq[0] - jn_zeros(1, 1)[0] / j) < 2e-4
assert 0.0125 < tension < 0.0135


def clamped_factor(e):
    """Clamped frequency / membrane frequency; e = sqrt(B/T)/R."""
    def edge_slope(a):
        b = np.sqrt(a**2 + 1 / e**2)
        return a * jv(1, a) + b * ive(1, b) / ive(0, b) * jv(0, a)
    a = brentq(edge_slope, j, 3.2, xtol=1e-13)
    return a * np.sqrt(1 + e**2 * a**2) / j


# Variational plate calculation in z = (r/R)^2, with clamped polynomials.
node, weight = np.polynomial.legendre.leggauss(80)
z = (node + 1) / 2
wz = weight / 2
clamp = (Polynomial([1, -1])**2).convert(kind=Legendre, domain=[0, 1])
shapes = [clamp * Legendre.basis(k, domain=[0, 1]) for k in range(16)]
value = np.array([g(z) for g in shapes])
first = np.array([g.deriv()(z) for g in shapes])
second = np.array([g.deriv(2)(z) for g in shapes])
laplacian = 4 * (z * second + first)
test_e = 0.05
stiff = (4 * first * z * wz) @ first.T
stiff += test_e**2 * (laplacian * wz) @ laplacian.T
mass_matrix = (value * wz) @ value.T
ritz = np.sqrt(eigh(stiff, mass_matrix, eigvals_only=True)[0]) / j
assert abs(ritz / clamped_factor(test_e) - 1) < 1e-4
edge_ratio = np.sqrt(rigidity / tension) / radius
bending_factor = clamped_factor(edge_ratio)
assert abs(bending_factor - 1 - edge_ratio) < 10 * edge_ratio**2


def frequency_error(t):
    base = j * np.sqrt(t / density) / (2 * np.pi * radius)
    return base * clamped_factor(np.sqrt(rigidity / t) / radius) - frequency


bending_tension = brentq(frequency_error, 0.5 * tension, tension)


def slope_integral(r):
    return j**2 * r**2 / 2 * (jv(1, j*r)**2 - jv(0, j*r) * jv(2, j*r))


# Mode energy: spring*A^2/2 + quartic*A^4/4.
g_edge = slope_integral(1.0)
spring = 2 * np.pi * tension * g_edge
inside = quad(lambda r: slope_integral(r)**2 / r**3, 0, 1)[0]
quartic = np.pi * young / radius**2 * (g_edge**2 / (1 - poisson) + inside)
mode_mass = density * radius**2 * quad(
    lambda r: 2 * np.pi * r * jv(0, j * r)**2, 0, 1)[0]
assert abs(spring / (mode_mass * omega**2) - 1) < 1e-8

# Quartic energy again, by minimizing over in-plane displacements.
r = z
half_slope2 = (j * jv(1, j * r))**2 / 2
k = np.arange(8)[:, None]
hoop = r**(2 * k) * (1 - r**2)
radial = (2 * k + 1) * r**(2 * k) - (2 * k + 3) * r**(2 * k + 2)
measure = wz * r
matrix = (radial * measure) @ radial.T + (hoop * measure) @ hoop.T
cross = (radial * measure) @ hoop.T
matrix += poisson * (cross + cross.T)
vector = (radial + poisson * hoop) @ (measure * half_slope2)
minimum = np.sum(measure * half_slope2**2)
minimum -= vector @ np.linalg.solve(matrix, vector)
minimum *= np.pi * young / ((1 - poisson**2) * radius**2)
assert abs(4 * minimum / quartic - 1) < 1e-5

# Amplitude dependence of frequency from the period of a quartic oscillator.
small = 1e-3
period = 4 * quad(lambda t: 1 / np.sqrt(
    1 + small * (1 + np.sin(t)**2) / 2), 0, np.pi / 2)[0]
assert abs(((2 * np.pi / period)**2 - 1) / (0.75 * small) - 1) < 2e-3
thermal_rms = np.sqrt(thermal_energy / spring)
thermal_shift = 1.5 * quartic * thermal_energy / spring**2

# Gate bias: a static offset stretches the sheet; the field gradient softens it.
def gate_pressure(w):
    return const.epsilon_0 * gate_voltage**2 / (2 * (gate_gap - w)**2)


pressure = gate_pressure(0)
gradient = const.epsilon_0 * gate_voltage**2 / gate_gap**3
step = 1e-10
numeric = (gate_pressure(step) - gate_pressure(-step)) / (2 * step)
assert abs(numeric / gradient - 1) < 1e-5
force = pressure * 2 * np.pi * radius**2 * jv(1, j) / j
offset = brentq(lambda w: spring * w + quartic * w**3 - force,
                0, force / spring)
# One mode should give the linear central deflection to within 15 percent.
assert abs(force / spring / (pressure * radius**2 / (4*tension)) - 1) < 0.15
gate_stretch = 3 * quartic * offset**2 / spring
gate_soften = gradient * mode_mass / density / spring

# Added mass and gas scale.
film_mass = film_thickness * film_density
dirty_tension = (density + film_mass) * speed**2
gas_density = const.atm * gas_mass_u * const.atomic_mass / thermal_energy
gas_ratio = gas_density * radius / density
vacuum_ratio = gas_ratio * vacuum_torr * const.torr / const.atm

# Flat-sheet strain and harmonic ripple compliance, per linear strain.
flat_compliance = (1 - poisson) / young
flat_strain = flat_compliance * tension
ripple_compliance = thermal_energy / (16 * np.pi * rigidity * tension)
delta = 1e-3
change = quad(lambda u: u / (u**2 + 1 - delta) - u / (u**2 + 1 + delta),
              0, np.inf)[0]
change *= thermal_energy / (8 * np.pi * rigidity)
assert abs(change / (2*delta*tension) / ripple_compliance - 1) < 1e-4

print(f"Drum radius: {radius*1e6:.3f} um")
print(f"Fundamental frequency: {frequency/1e6:.3f} MHz")
print(f"Lattice constant: {lattice*1e9:.3f} nm")
print(f"Carbon atomic mass: {carbon_mass_u:.3f} u = {carbon_mass:.5e} kg")
print(f"Cell area: {np.sqrt(3)/2*lattice**2*1e18:.5f} nm^2")
print(f"Clean areal density: {density:.4e} kg/m^2")
print(f"Density from atom count: {counted_density:.4e} kg/m^2")
print(f"First zero of J0: {j:.6f}")
print(f"Angular frequency: {omega:.5e} rad/s")
print(f"Angular frequency times radius: {omega*radius:.3f} m/s")
print(f"Wave speed: {speed:.3f} m/s")
print(f"Inferred tension: {tension:.6f} N/m")
print(f"Inferred tension: {tension/const.e*1e-18:.4f} eV/nm^2")
print(f"Tension if f is mistaken for omega: {tension/(4*np.pi**2):.3e} N/m")
print(f"Matrix fundamental frequency: {mode_freq[0]/1e6:.4f} MHz")
for m in (1, 2, 3):
    print(f"Lowest frequency for m={m}: {mode_freq[m]/1e6:.3f} MHz")
print(f"Rough Young modulus (2D): {young:.0f} N/m")
print(f"Rough Poisson ratio: {poisson:.2f}")
print(f"Rough breaking tension: {breaking_tension:.0f} N/m")
print(f"Tension / breaking tension: {tension/breaking_tension:.2e}")
print(f"Flat-sheet strain: {flat_strain*100:.5f} percent")
print(f"Rough bending rigidity: {rigidity_ev:.2f} eV")
print(f"Edge width from bare bending rigidity: {edge_ratio*radius*1e9:.3f} nm")
print(f"Frequency rise from bare bending rigidity: {(bending_factor-1)*100:.3f} percent")
print(f"Tension corrected for bare bending rigidity: {bending_tension:.6f} N/m")
print(f"Residue thickness: {film_thickness*1e9:.1f} nm")
print(f"Rough residue density: {film_density:.0f} kg/m^3")
print(f"Residue mass / clean mass: {film_mass/density:.3f}")
print(f"Tension inferred with residue: {dirty_tension:.5f} N/m")
print(f"Operating temperature: {temperature:.0f} K")
print(f"Mode spring constant: {spring:.5f} N/m")
print(f"Quartic coefficient: {quartic:.4e} N/m^3")
print(f"Thermal rms centre displacement (fundamental mode only): {thermal_rms*1e9:.4f} nm")
print(f"Thermal rise of f squared (from the fundamental's own motion only; mean over orbits, not weighted by energy; flat-sheet modulus): {thermal_shift*100:.3f} percent")
print(f"Gate voltage: {gate_voltage:.1f} V")
print(f"Gate gap: {gate_gap*1e9:.0f} nm")
print(f"Gate pressure: {pressure:.3f} Pa")
print(f"Gate centre offset (one mode, flat-sheet modulus): {offset*1e9:.3f} nm")
print(f"Gate stretching (one mode, flat-sheet modulus), rise of f squared: {gate_stretch*100:.2f} percent")
print(f"Gate softening (local parallel-plate estimate), fall of f squared: {gate_soften*100:.3f} percent")
print(f"Gas layer / sheet mass at 760 Torr: {gas_ratio:.3f}")
print(f"Same ratio at {vacuum_torr:.0e} Torr: {vacuum_ratio:.2e}")
print(f"Flat-sheet compliance: {flat_compliance:.3e} m/N")
print(f"Harmonic ripple compliance: {ripple_compliance:.3e} m/N")
print(f"Ripple / flat compliance: {ripple_compliance/flat_compliance:.2f}")
print("verified")
```

Printed output:

```
Drum radius: 1.000 um
Fundamental frequency: 50.000 MHz
Lattice constant: 0.246 nm
Carbon atomic mass: 12.011 u = 1.99447e-26 kg
Cell area: 0.05241 nm^2
Clean areal density: 7.6113e-07 kg/m^2
Density from atom count: 7.6124e-07 kg/m^2
First zero of J0: 2.404826
Angular frequency: 3.14159e+08 rad/s
Angular frequency times radius: 314.159 m/s
Wave speed: 130.637 m/s
Inferred tension: 0.012989 N/m
Inferred tension: 0.0811 eV/nm^2
Tension if f is mistaken for omega: 3.290e-04 N/m
Matrix fundamental frequency: 50.0000 MHz
Lowest frequency for m=1: 79.667 MHz
Lowest frequency for m=2: 106.777 MHz
Lowest frequency for m=3: 132.653 MHz
Rough Young modulus (2D): 340 N/m
Rough Poisson ratio: 0.17
Rough breaking tension: 40 N/m
Tension / breaking tension: 3.25e-04
Flat-sheet strain: 0.00317 percent
Rough bending rigidity: 1.50 eV
Edge width from bare bending rigidity: 4.301 nm
Frequency rise from bare bending rigidity: 0.437 percent
Tension corrected for bare bending rigidity: 0.012876 N/m
Residue thickness: 1.0 nm
Rough residue density: 1200 kg/m^3
Residue mass / clean mass: 1.577
Tension inferred with residue: 0.03347 N/m
Operating temperature: 300 K
Mode spring constant: 0.06360 N/m
Quartic coefficient: 9.7480e+14 N/m^3
Thermal rms centre displacement (fundamental mode only): 0.2552 nm
Thermal rise of f squared (from the fundamental's own motion only; mean over orbits, not weighted by energy; flat-sheet modulus): 0.150 percent
Gate voltage: 1.0 V
Gate gap: 300 nm
Gate pressure: 49.190 Pa
Gate centre offset (one mode, flat-sheet modulus): 1.033 nm
Gate stretching (one mode, flat-sheet modulus), rise of f squared: 4.90 percent
Gate softening (local parallel-plate estimate), fall of f squared: 0.437 percent
Gas layer / sheet mass at 760 Torr: 1.548
Same ratio at 1e-03 Torr: 2.04e-06
Flat-sheet compliance: 2.441e-03 m/N
Harmonic ripple compliance: 2.640e-02 m/N
Ripple / flat compliance: 10.81
verified
```
